# Appendix A. Response of the lowest wire subband to changes of size, shape and mass

## A.1 Model and question

An electron in a single parabolic band moves in a straight wire that runs along $x$. The coordinate axes are principal axes of the effective-mass tensor, whose components are positive and constant. The cross-section, of area $A$, is a bounded connected region with a Lipschitz boundary, so corners are allowed. The potential is zero inside the wire, and hard walls make the envelope function $\psi$ vanish on the boundary. The subband edges, measured from the bulk band edge, are the eigenvalues of

$$-\frac{\hbar^2}{2m_y}\,\partial_y^2\psi-\frac{\hbar^2}{2m_z}\,\partial_z^2\psi=E\psi . \tag{1}$$

The confinement energy $E_1$ is the lowest of them. By the variational principle, with real trial functions that vanish on the boundary,

$$E_1=\min_\psi\;\frac{\hbar^2}{2}\,\frac{\iint\left[(\partial_y\psi)^2/m_y+(\partial_z\psi)^2/m_z\right]dy\,dz}{\iint\psi^2\,dy\,dz}. \tag{2}$$

Two comparison rules follow. Replacing a section by one that contains it cannot raise $E_1$, because the old ground state, continued by zero, remains a valid trial function. Increasing either mass cannot raise $E_1$, because the quotient increases for no trial function.

The reference wire is circular, with diameter $D=$ 10 nm. It is a model of an In$_{0.53}$Ga$_{0.47}$As channel with an assumed isotropic mass $m_*=$ 0.04 $m_e$, where $m_e$ is the free-electron mass. All energies below belong to this model.

**Question.** In which direction, and by how much, does $E_1$ move under each of the following changes?

1. The diameter is decreased or increased by 1 nm.
2. The circle becomes a square, or a rectangular sheet of aspect ratio 4, of the same area.
3. The circle becomes the square that circumscribes it.
4. The circle becomes an ellipse of axis ratio 1.5 and the same area.
5. The mass $m_z$ is multiplied by an assumed factor $s=$ 2, with the circle and $m_y$ unchanged.
6. The wire of change 5 is deformed at constant area into an ellipse of axis ratio $\sqrt s$, elongated along $y$ or along $z$.

## A.2 The lower bound

Define the mean mass $m_c=\sqrt{m_ym_z}$ and the coordinates

$$Y=y\sqrt{m_y/m_c},\qquad Z=z\sqrt{m_z/m_c}. \tag{3}$$

The Jacobian is $\sqrt{m_ym_z}/m_c=1$, so the mapped section has the same area $A$. Equation (1) becomes

$$-\frac{\hbar^2}{2m_c}\left(\partial_Y^2+\partial_Z^2\right)\psi=E\psi .$$

The mass anisotropy has thus been turned into a change of shape. The Faber–Krahn theorem states that, among the plane regions of given area admitted above, the disc and no other region minimises the lowest eigenvalue of $-\nabla^2$ with $\psi=0$ on the boundary. A disc of radius $R=\sqrt{A/\pi}$ has the ground state $J_0(j\rho/R)$, where $\rho$ is the radial coordinate, $J_n$ denotes a Bessel function, and $j\equiv j_{01}=$ 2.4048 is the first positive zero of $J_0$. Its eigenvalue is $j^2/R^2=\pi j^2/A$. Therefore

$$E_1\ \ge\ E_b=\frac{\pi j^2\hbar^2}{2A\sqrt{m_ym_z}} . \tag{4}$$

Equality requires the mapped section to be a disc. Inverting (3) gives an ellipse with semi-axes

$$a_y=R\left(\frac{m_z}{m_y}\right)^{1/4},\qquad a_z=R\left(\frac{m_y}{m_z}\right)^{1/4}. \tag{5}$$

These are in the ratio $m_y^{-1/2}:m_z^{-1/2}$, so the long axis lies along the direction of the lighter mass.

The reference wire has $A_{\rm ref}=$ 78.5 nm² and attains the bound:

$$E_{\rm ref}=\frac{2j^2\hbar^2}{m_*D^2},$$

which is 220.3 meV. For any other wire, define the shape factor $\Phi=E_1/E_b\ge1$. It depends on the shape of the mapped section and not on its size, since both energies scale as $1/A$ under uniform dilation. Then

$$\frac{E_1}{E_{\rm ref}}=\frac{A_{\rm ref}}{A}\;\frac{m_*}{m_c}\;\Phi . \tag{6}$$

Starting from the reference wire, $\Phi$ cannot decrease. A change that raises $E_b$ therefore raises $E_1$ by at least as much. A change that lowers $E_b$ sets a limit on the possible fall of $E_1$, and its sign has to come from another argument, such as the comparison rules.

## A.3 Shape factors

### Rectangle

For sides $L_y$ and $L_z$, the nodeless solution of (1) is $\sin(\pi y/L_y)\sin(\pi z/L_z)$, with

$$E_1=\frac{\pi^2\hbar^2}{2}\left(\frac{1}{m_yL_y^2}+\frac{1}{m_zL_z^2}\right). \tag{7}$$

For isotropic mass and aspect ratio $r=L_y/L_z$, division by (4) gives $\Phi=\pi(r+1/r)/j^2$.

### Ellipse: two-sided bounds

Let $F(r)$ be the shape factor for isotropic mass and semi-axes $R\sqrt r$ and $R/\sqrt r$. The substitution $y=R\sqrt r\,u$, $z=Rv/\sqrt r$ carries the ellipse onto the unit disc, and (2) gives

$$j^2F(r)=\min_\psi\frac{\iint\left[r^{-1}(\partial_u\psi)^2+r\,(\partial_v\psi)^2\right]du\,dv}{\iint\psi^2\,du\,dv}. \tag{8}$$

Interchanging $u$ and $v$ shows that $F(r)=F(1/r)$. With the normalised ground state of the disc as trial function, each squared derivative integrates to $j^2/2$, which gives an upper bound. Lower bounds come from (4) and from the circumscribed rectangle, whose sides are $2R\sqrt r$ and $2R/\sqrt r$. Together,

$$\max\left[1,\ \frac{\pi^2}{4j^2}\left(r+\frac1r\right)\right]\le F(r)\le\frac12\left(r+\frac1r\right). \tag{9}$$

For unequal masses and $r=a_y/a_z$, the map (3) changes the axis ratio, so that

$$E_1=E_b\,F\!\left(r\sqrt{m_y/m_z}\right). \tag{10}$$

### Ellipse: small deformation

Put $\epsilon=\tfrac12\ln r$. The ground level of (8) is nondegenerate and hence analytic in $\epsilon$, and it is even in $\epsilon$ by the symmetry just found. In polar coordinates the boundary is

$$\frac{\rho}{R}=(\cosh2\epsilon-\sinh2\epsilon\cos2\theta)^{-1/2}=1+\epsilon\cos2\theta+\epsilon^2\left(\tfrac32\cos^22\theta-1\right)+O(\epsilon^3).$$

Write the solution as $J_0(\kappa\rho)+\epsilon BJ_2(\kappa\rho)\cos2\theta$, plus terms of order $\epsilon^2$ with zero angular mean, and set $\kappa R=j(1+\eta\epsilon^2)$ to this order. At the zero $j$ the Bessel relations give $J_0'=-J_1$, $J_0''=J_1/j$, $J_2=2J_1/j$ and $jJ_2'/J_2=j^2/2-2$.

The boundary condition at first order requires $B=jJ_1/J_2=j^2/2$. At second order its angular mean is

$$-jJ_1\left(\eta-\tfrac14\right)+\tfrac14\,jJ_1+\tfrac12\,BjJ_2'=0,$$

so $\eta=(j^2-2)/4$. Since $F=(\kappa R/j)^2$,

$$F(r)=1+\beta\,(\ln r)^2+O\!\left((\ln r)^4\right),\qquad \beta=\frac{j^2-2}{8}, \tag{11}$$

with $\beta=$ 0.473.

### Ellipse: numerical values

For finite deformation, apply the Rayleigh–Ritz method to (8) with the 16 functions $(1-u^2-v^2)u^{2k}v^{2l}$, where $k,l=0,\dots,3$. For a pair of them put $p=k+k'$, $q=l+l'$ and

$$G=\frac{\Gamma(p+\frac12)\,\Gamma(q+\frac12)}{\Gamma(p+q+3)} .$$

The integrals over the disc of the products of the functions, of their $u$ derivatives and of their $v$ derivatives are, respectively,

$$S=\frac{2G}{p+q+3},\qquad K_u=G\left(2+\frac{16kk'}{2p-1}\right),\qquad K_v=G\left(2+\frac{16ll'}{2q-1}\right).$$

The lowest root $\lambda$ of

$$\det\left(K_u/r+rK_v-\lambda S\right)=0 \tag{12}$$

gives the Ritz value $\lambda/j^2$, which is an upper bound on $F(r)$. The calculated energies for noncircular mapped ellipses below use this value.

## A.4 The six responses

### Change 1: diameter

**Reasoning.** The section remains a disc, so $\Phi=1$ and $E_1\propto D^{-2}$. To first order, $\delta E_1/E_1=-2\,\delta D/D$: narrowing raises the energy by 20.0 % and widening lowers it by the same amount. Because $D^{-2}$ is convex, the curve lies above its tangent. The rise must exceed this estimate, and the fall must be smaller than it.

**Calculation.** At a diameter of 9.0 nm, (4) gives 272.0 meV, a rise of 51.7 meV. At 11 nm it gives 182.1 meV, a fall of 38.2 meV. The narrowed wire still attains the bound, so no reshaping at its reduced area can recover any of the rise.

### Change 2: square or sheet of equal area

**Reasoning.** The bound is unchanged and the section is no longer a disc, so the energy rises. The square contains a circle of diameter $\sqrt{A_{\rm ref}}$, which limits $E_1/E_{\rm ref}$ to at most $D^2/A_{\rm ref}=4/\pi$. For the sheet, dropping the $y$ term from (2) leaves a one-dimensional well of thickness $L_z=\sqrt{A_{\rm ref}/r}$. This gives $E_1/E_{\rm ref}\ge\pi r/j^2=$ 2.17, so the energy more than doubles.

**Calculation.** The square has a side of 8.86 nm and $\Phi=2\pi/j^2=$ 1.086, a rise of 19.0 meV. The sheet measures 17.7 nm by 4.43 nm and has $\Phi=$ 2.309, a rise of 288.4 meV.

### Change 3: circumscribed square

**Reasoning.** Two factors in (6) now compete: the area grows by $4/\pi$, while $\Phi$ rises above unity. The square contains the original circle, so the energy cannot rise. The bound then confines $E_1/E_{\rm ref}$ between $\pi/4$ and 1.

**Calculation.** Equation (7) with $L_y=L_z=D$ gives

$$\frac{E_1}{E_{\rm ref}}=\frac{\pi}{4}\cdot\frac{2\pi}{j^2}=\frac{\pi^2}{2j^2},$$

which is 0.853, a fall of 32.3 meV. Squaring the wire thus raises the energy at constant area and lowers it at constant width.

### Change 4: ellipse of equal area

**Reasoning.** The circle is the minimum, so elongation in either direction raises the energy, and there is no term linear in the deformation. By (9) the rise is at most 8.33 %. The quadratic term of (11) estimates it as 7.77 %.

**Calculation.** Equation (12) gives $F=$ 1.0785, a rise of 17.3 meV. A circular wire would undergo the same shift if its diameter were reduced by the fraction $1-F^{-1/2}$, or 3.7 %.

### Change 5: one heavier mass

**Reasoning.** A heavier mass cannot raise the energy. The bound falls by the factor $s^{-1/2}$, but the circle now maps onto an ellipse of axis ratio $s^{-1/2}$, so the energy falls by less than the bound does. Combining (9) and (10),

$$\frac{1}{\sqrt s}\le\frac{E_1}{E_{\rm ref}}\le\frac12\left(1+\frac1s\right). \tag{13}$$

The limits are the geometric and arithmetic means of the two inverse masses, in units of $1/m_*$. They predict a fall of between 25.0 % and 29.3 %.

**Calculation.** The new bound is 155.8 meV, and (12) gives $F(\sqrt s)=$ 1.0572. Hence $E_1=$ 164.7 meV, a fall of 55.6 meV.

### Change 6: elongation with unequal masses

**Reasoning.** The bound keeps its value from change 5, but the circle is no longer the optimum. Elongation along $y$, with $r=\sqrt s$, produces the ellipse (5) and must lower the energy to the bound.

Elongation along $z$, with $r=1/\sqrt s$, moves the mapped axis ratio to $1/s$. For the assumed $s$, (9) gives $F(s)\ge$ 1.067 and $F(\sqrt s)\le$ 1.061. The first number exceeds the second, so this elongation must raise the energy.

To leading order in $\ln s$, (11) gives the relative changes $-\tfrac14\beta(\ln s)^2$ and $+\tfrac34\beta(\ln s)^2$, that is, a fall of 5.7 % and a rise of 17.0 %. To the same order the slope at the circle is $d\ln E_1/d\ln r=-\beta\ln s$. Unequal masses therefore introduce the linear response to ellipticity that is absent in change 4.

**Calculation.** With $a_y=$ 5.95 nm and $a_z=$ 4.20 nm, the energy equals the bound, 155.8 meV, which is 8.9 meV below that of the circular wire of change 5. With the axes interchanged, (12) gives $F(s)=$ 1.2335, and the energy lies 27.5 meV above that of the same circular wire. The two ellipses have the same area and shape, and their orientation relative to the mass tensor decides the sign of the response.

## A.5 Predictions and calculated responses

The predictions are the limits obtained by reasoning. Percentages refer to the reference wire, except for change 6, where they refer to the wire of change 5.

| Change | Predicted response (%) | Calculated response (%) | $E_1$ (meV) |
|---|---|---|---|
| 1, narrower | more than +20.0 | +23.5 | 272.0 |
| 1, wider | −20.0 to 0 | −17.4 | 182.1 |
| 2, square | 0 to +27.3 | +8.6 | 239.4 |
| 2, sheet | at least +117.3 | +130.9 | 508.7 |
| 3, circumscribed square | −21.5 to 0 | −14.7 | 188.0 |
| 4, ellipse | 0 to +8.3 | +7.8 | 237.6 |
| 5, heavier $m_z$ | −29.3 to −25.0 | −25.2 | 164.7 |
| 6, long axis along $y$ | −5.7 to 0 | −5.4 | 155.8 |
| 6, long axis along $z$ | at least +0.56 | +16.7 | 192.2 |